# Spacing of level crossings in a uniaxial molecular spin: a numerical check

```python
"""Level crossings of a uniaxial molecular spin in a longitudinal field.

Result under test: H = -D Sz^2 - g muB B Sz has level crossings only at
B = n D/(g muB), n = -(m+m'), so their spacing is D/(g muB).
D: uniaxial coefficient; S: spin; m, m': eigenvalues of Sz; B: field.
All energies are divided by k_B (kelvin); fields are in tesla.
With a quartic term -A Sz^4 and quadratic coefficient D2 the crossings are at
B = -(m+m') [D2 + A (m^2+m'^2)]/(g muB).
The matrices use a basis in which the easy axis is not diagonal.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

k_B = const.k
mu_B = const.physical_constants["Bohr magneton"][0]
D = 0.66
g = 2.0
S = 10
zeeman = g * mu_B / k_B          # kelvin per tesla
spacing = D / zeeman             # derived formula

# Spin matrices: easy axis = x component, transverse axis = z component
m_values = np.arange(S, -S - 1, -1)
ladder = np.sqrt(S * (S + 1) - m_values[1:] * (m_values[1:] + 1.0))
S_easy = 0.5 * (np.diag(ladder, 1) + np.diag(ladder, -1))
S_trans = np.diag(m_values.astype(float))
S_easy2 = S_easy @ S_easy
S_easy4 = S_easy2 @ S_easy2


def levels(field, quadratic=D, quartic=0.0, tilt=0.0):
    """Sorted energies for a field tilted from the easy axis."""
    direction = np.cos(tilt) * S_easy + np.sin(tilt) * S_trans
    H = -quadratic * S_easy2 - quartic * S_easy4
    return np.linalg.eigvalsh(H - zeeman * field * direction)


def find_crossings(start, stop, points, **terms):
    """Locate zeros of the smallest gap by scan and refinement."""
    def smallest_gap(field):
        return np.diff(levels(field, **terms)).min()

    grid = np.linspace(start, stop, points)
    gap = np.array([smallest_gap(b) for b in grid])
    found = []
    for i in range(1, points - 1):
        if gap[i] <= gap[i - 1] and gap[i] < gap[i + 1]:
            best = minimize_scalar(
                smallest_gap, bounds=(grid[i - 1], grid[i + 1]),
                method="bounded", options={"xatol": 1e-10})
            if best.fun < 1e-4:
                found.append(best.x)
    return np.array(found)


# Crossing positions, number and multiplicity
crossings = find_crossings(-0.15, 9.6, 4001)
assert len(crossings) == 2 * S
assert np.allclose(crossings, np.arange(2 * S) * spacing, rtol=0, atol=1e-6)
pair_counts = [int(np.sum(np.diff(levels(b)) < 1e-4)) for b in crossings]
assert pair_counts == [(2 * S + 1 - n) // 2 for n in range(2 * S)]
measured_spacing = np.diff(crossings).mean()

# Spacing does not depend on S: direct check for the smallest case, S = 1
root_half = np.sqrt(0.5)
one_easy = root_half * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]])
one_levels = np.linalg.eigvalsh(
    -D * one_easy @ one_easy - zeeman * measured_spacing * one_easy)
assert np.diff(one_levels).min() < 1e-6

# Barriers from spectra
E_zero = levels(0.0)
E_first = levels(spacing)
barrier_zero = E_zero[-1] - E_zero[0]
barrier_first = E_first[-1] - E_first[1]   # second level is m = -S
assert abs(barrier_zero - D * S**2) < 1e-9
assert abs(barrier_first - D * (S**2 - S)) < 1e-9

# Quartic term at fixed zero-field barrier
A = 1.0e-3
D2 = D - A * S**2
quartic_found = find_crossings(0.39, 0.58, 1901, quadratic=D2, quartic=A)
quartic_formula = np.array(
    [(D2 + A * (m**2 + (-m - 1)**2)) / zeeman for m in range(-1, -S - 1, -1)])
assert len(quartic_found) == S
assert np.allclose(quartic_found, quartic_formula, rtol=0, atol=1e-6)
E_quartic = levels(0.0, quadratic=D2, quartic=A)
assert abs(E_quartic[-1] - E_quartic[0] - barrier_zero) < 1e-9

# Tilted field: deep resonance and gaps near the barrier top
tilt_degrees = 5.0
tilt = np.deg2rad(tilt_degrees)


def tilted_resonance(m_start):
    """Minimum gap of the pair m_start, -m_start-1 near the first crossing."""
    lower = 1 + 2 * (m_start + S)

    def pair_gap(field):
        energy = levels(field, tilt=tilt)
        return energy[lower + 1] - energy[lower]

    centre = spacing / np.cos(tilt)
    return minimize_scalar(
        pair_gap, bounds=(centre - 0.03, centre + 0.03),
        method="bounded", options={"xatol": 1e-10})


deep = tilted_resonance(-10)
assert abs(deep.x * np.cos(tilt) - spacing) < 1e-5
assert deep.x - spacing > 1e-3
gap_3 = tilted_resonance(-3).fun
gap_2 = tilted_resonance(-2).fun
assert gap_2 > gap_3 > 1e-6       # the transverse field opens the crossings
assert np.diff(E_first)[1::2].max() < 1e-9   # closed without it

# Field of neighbouring molecules and thermal storage time
volume_nm3 = 4.0
dipole_field = const.mu_0 * g * mu_B * S / (volume_nm3 * 1e-27)
attempt_time = 1e-7

print(f"D/k_B = {D:.2f} K; g = {g:.2f}; S = {S}")
print(f"muB/k_B = {mu_B / k_B:.5f} K/T")
print(f"g muB/k_B = {zeeman:.5f} K/T")
print(f"Crossing spacing, formula = {spacing:.5f} T")
print(f"Crossing spacing, diagonalization = {measured_spacing:.5f} T")
print(f"Crossing spacing, converted = {spacing * 1e3:.1f} mT")
for n in range(5):
    print(f"Crossing n={n}: B = {abs(crossings[n]):.4f} T,"
          f" pairs = {pair_counts[n]}")
print(f"Last crossing n={2*S-1}: B = {crossings[-1]:.4f} T")
print(f"Spacing for D/k_B = 0.655 K: {0.655 / zeeman:.4f} T")
print(f"Spacing for D/k_B = 0.665 K: {0.665 / zeeman:.4f} T")
print(f"Spacing for g = 1.95: {spacing * g / 1.95:.4f} T")
print(f"Barrier at zero field = {barrier_zero:.2f} K")
print(f"Barrier at first crossing = {barrier_first:.2f} K")
print(f"Rough quartic A/k_B = {A * 1e3:.2f} mK")
print(f"Quadratic D2/k_B at fixed barrier = {D2:.3f} K")
print(f"Quartic, n=1, pair (-1,0): B = {quartic_found[0]:.4f} T")
print(f"Quartic, n=1, pair (-4,3): B = {quartic_found[3]:.4f} T")
print(f"Quartic, n=1, pair (-10,9): B = {quartic_found[-1]:.4f} T")
print(f"Tilt angle = {tilt_degrees:.1f} degrees")
print(f"Tilted resonance, pair (-10,9): B = {deep.x:.5f} T")
print(f"Tilt shift of that resonance = {(deep.x - spacing)*1e3:.2f} mT")
print(f"Tilt-induced gap, pair (-3,2) = {gap_3:.2e} K")
print(f"Tilt-induced gap, pair (-2,1) = {gap_2:.2e} K")
print(f"Rough volume per molecule = {volume_nm3:.1f} nm^3")
print(f"Dipolar field scale mu0 M = {dipole_field * 1e3:.0f} mT")
print(f"Rough attempt time = {attempt_time:.0e} s")
for temperature in (2.0, 3.0, 4.0, 300.0):
    t_zero = attempt_time * np.exp(barrier_zero / temperature)
    t_first = attempt_time * np.exp(barrier_first / temperature)
    print(f"Arrhenius time at {temperature:.0f} K: zero field"
          f" {t_zero:.1e} s, first crossing {t_first:.1e} s")
print("success")
```

Printed output:

```
D/k_B = 0.66 K; g = 2.00; S = 10
muB/k_B = 0.67171 K/T
g muB/k_B = 1.34343 K/T
Crossing spacing, formula = 0.49128 T
Crossing spacing, diagonalization = 0.49128 T
Crossing spacing, converted = 491.3 mT
Crossing n=0: B = 0.0000 T, pairs = 10
Crossing n=1: B = 0.4913 T, pairs = 10
Crossing n=2: B = 0.9826 T, pairs = 9
Crossing n=3: B = 1.4738 T, pairs = 9
Crossing n=4: B = 1.9651 T, pairs = 8
Last crossing n=19: B = 9.3343 T
Spacing for D/k_B = 0.655 K: 0.4876 T
Spacing for D/k_B = 0.665 K: 0.4950 T
Spacing for g = 1.95: 0.5039 T
Barrier at zero field = 66.00 K
Barrier at first crossing = 59.40 K
Rough quartic A/k_B = 1.00 mK
Quadratic D2/k_B at fixed barrier = 0.560 K
Quartic, n=1, pair (-1,0): B = 0.4176 T
Quartic, n=1, pair (-4,3): B = 0.4355 T
Quartic, n=1, pair (-10,9): B = 0.5516 T
Tilt angle = 5.0 degrees
Tilted resonance, pair (-10,9): B = 0.49316 T
Tilt shift of that resonance = 1.88 mT
Tilt-induced gap, pair (-3,2) = 4.40e-05 K
Tilt-induced gap, pair (-2,1) = 2.94e-02 K
Rough volume per molecule = 4.0 nm^3
Dipolar field scale mu0 M = 58 mT
Rough attempt time = 1e-07 s
Arrhenius time at 2 K: zero field 2.1e+07 s, first crossing 7.9e+05 s
Arrhenius time at 3 K: zero field 3.6e+02 s, first crossing 4.0e+01 s
Arrhenius time at 4 K: zero field 1.5e+00 s, first crossing 2.8e-01 s
Arrhenius time at 300 K: zero field 1.2e-07 s, first crossing 1.2e-07 s
success
```
